# Aluminium's Kinetic Fermi-Energy Shift and the Contact Barrier: verification in Python

```python
"""
Result under test: for a free-electron metal at fixed electron number,
    E_F = hbar^2 (3 pi^2 n)^(2/3) / (2 m),
    shift = E_F * ((1 + x)^(-2/3) - 1)   for a volume growth x,
and this kinetic shift alone is not the change of a contact barrier, because
the mean potential of the metal and exchange-correlation shift as well.
n: electron density; W: work function; v_xc: exchange-correlation potential.
The second claim is tested on a self-consistent jellium slab in vacuum
(local density approximation, Wigner correlation, Hartree atomic units).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
PI = np.pi


def fermi_energy_ev(density_nm3):
    k = (3 * PI**2 * density_nm3 * 1e27) ** (1 / 3)
    return const.hbar**2 * k**2 / (2 * const.m_e) / const.e


def xc_energy(n):
    """Exchange-correlation energy per electron (hartree)."""
    r_s = (3 / (4 * PI * n)) ** (1 / 3)
    return -0.75 * (3 * n / PI) ** (1 / 3) - 0.44 / (r_s + 7.8)


def xc_potential(n):
    n = np.maximum(n, 1e-20)
    r_s = (3 / (4 * PI * n)) ** (1 / 3)
    correlation = -0.44 / (r_s + 7.8) - 0.44 * r_s / (3 * (r_s + 7.8) ** 2)
    return -(3 * n / PI) ** (1 / 3) + correlation


def bulk_energy(n):
    """Kinetic plus exchange-correlation energy per electron (hartree)."""
    return 0.3 * (3 * PI**2 * n) ** (2 / 3) + xc_energy(n)


def solve_slab(n_bg, waves=8, ion_step=0.0):
    """Slab 'waves' Fermi wavelengths thick; vacuum level is zero.
    Returns work function, mean interior and edge electrostatic energy."""
    k_f = (3 * PI**2 * n_bg) ** (1 / 3)
    wavelength = 2 * PI / k_f
    width = waves * wavelength
    inside, outside = 56 * waves, 130
    h = width / inside
    total = inside + 2 * outside
    z = (np.arange(total) - (total - 1) / 2) * h
    background = np.where(np.abs(z) < width / 2, n_bg, 0.0)
    sheet = background.sum() * h
    minus_laplace = np.empty((3, total))
    minus_laplace[0] = minus_laplace[2] = -1 / h**2
    minus_laplace[1] = 2 / h**2
    v = -0.675 * k_f**2 / (1 + np.exp((np.abs(z) - width / 2) / 0.8))
    old_v, old_moves = [], []
    converged = False
    for _ in range(250):
        levels, psi = eigh_tridiagonal(
            1 / h**2 + v, np.full(total - 1, -0.5 / h**2),
            select="i", select_range=(0, 2 * waves + 5))
        for filled in range(1, len(levels)):
            fermi = (PI * sheet + levels[:filled].sum()) / filled
            if fermi <= levels[filled]:
                break
        weights = (fermi - levels[:filled]) / (PI * h)
        density = psi[:, :filled] ** 2 @ weights
        v_es = solve_banded((1, 1), minus_laplace,
                            4 * PI * (density - background))
        residual = (v_es + xc_potential(density)
                    + ion_step * (background > 0) - v)
        if np.max(np.abs(residual)) < 1e-6:
            converged = True
            break
        # Screened correction, then Anderson mixing of recent steps
        screening = 4 / PI * (3 * PI**2 * density) ** (1 / 3)
        matrix = minus_laplace.copy()
        matrix[1] += screening
        move = residual - solve_banded((1, 1), matrix, screening * residual)
        old_v = (old_v + [v])[-8:]
        old_moves = (old_moves + [move])[-8:]
        new_v = v + 0.6 * move
        if len(old_v) > 1:
            dv = np.diff(np.array(old_v), axis=0).T
            dm = np.diff(np.array(old_moves), axis=0).T
            coefficients = np.linalg.lstsq(dm, move, rcond=None)[0]
            new_v = new_v - (dv + 0.6 * dm) @ coefficients
        v = new_v
    assert converged, "slab not self-consistent"
    interior = v_es[np.abs(z) < wavelength].mean()
    edge = 0.5 * (v_es[outside - 1] + v_es[outside])
    return -fermi, interior, edge


# Free-electron result for aluminium
a_al = 0.405          # nm, rough lattice constant
growth = 0.02
n0 = 12 / a_al**3     # four atoms with three electrons per cube
n1 = n0 / (1 + growth)
ef0, ef1 = fermi_energy_ev(n0), fermi_energy_ev(n1)
shift = ef0 * ((1 + growth) ** (-2 / 3) - 1)
linear = -2 / 3 * growth * ef0

# Fill plane-wave states of a periodic box: the count tests the value of E_F,
# while the scaling of every level with volume is built in
cells = 40
axis = np.arange(-52, 53) ** 2
squares = (axis[:, None, None] + axis[None, :, None] + axis).ravel()
orbitals = 12 * cells**3 // 2
top_square = np.partition(squares, orbitals - 1)[orbitals - 1]
assert top_square < 52**2


def box_top_energy(side_nm):
    k = 2 * PI / (side_nm * 1e-9)
    return const.hbar**2 * k**2 * top_square / (2 * const.m_e) / const.e


box0 = box_top_energy(cells * a_al)
box1 = box_top_energy(cells * a_al * (1 + growth) ** (1 / 3))
assert abs(box0 / ef0 - 1) < 0.005      # finite number of states
assert abs((box1 - box0) / shift - 1) < 0.005
assert abs(linear / shift - 1) < 0.03

# Size of the volume growth for Al(001) stretched onto InP(001)
a_inp, elastic_ratio = 0.587, 0.57      # nm and C12/C11, rough
in_plane = a_inp / np.sqrt(2) / a_al - 1
normal = -2 * elastic_ratio * in_plane
relaxed = minimize_scalar(
    lambda e: 0.5 * (2 * in_plane**2 + e**2)
    + elastic_ratio * (in_plane**2 + 2 * in_plane * e),
    bracket=(-0.1, 0.1)).x
assert abs(relaxed - normal) < 1e-5
fit_growth = (1 + in_plane) ** 2 * (1 + normal) - 1

# Jellium slabs at both densities
d0, d1 = n0 * BOHR_NM**3, n1 * BOHR_NM**3
r_s0 = (3 / (4 * PI * d0)) ** (1 / 3)
step = 1e-4 * d0
slope = ((d0 + step) * xc_energy(d0 + step)
         - (d0 - step) * xc_energy(d0 - step)) / (2 * step)
assert abs(slope - xc_potential(d0)) < 1e-6
w0, inner0, edge0 = [HARTREE * q for q in solve_slab(d0)]
w1, inner1, edge1 = [HARTREE * q for q in solve_slab(d1)]
xc0, xc1 = HARTREE * xc_potential(d0), HARTREE * xc_potential(d1)
dw, d_xc, d_dipole = w1 - w0, xc1 - xc0, -(inner1 - inner0)

# Edge theorem; tolerance allows for finite thickness and grid
edge_rule = HARTREE * d0 * (bulk_energy(d0 + step)
                            - bulk_energy(d0 - step)) / (2 * step)
assert abs((edge0 - inner0) - edge_rule) < 0.1
# Work function from the top level against the separate terms
assert abs(w0 - (-inner0 - ef0 - xc0)) < 0.05
assert abs(dw - (d_dipole - shift - d_xc)) < 0.005
# Compare 8 with 6 wavelengths, which share one phase of the thickness
# oscillation; at other phases the change can differ by a few meV
dw_thin = HARTREE * (solve_slab(d1, 6)[0] - solve_slab(d0, 6)[0])
assert abs(dw_thin - dw) < 0.005
# The kinetic shift alone does not give the work-function change
assert abs(dw) < 0.3 * abs(shift)

# Discrete ions: spherical-cell mean of empty-core ion minus uniform background;
# the stacking of ions in planes at a real surface is left out
core = 0.059 / BOHR_NM                  # bohr, rough core radius


def ion_mean(n):
    r0 = (9 / (4 * PI * n)) ** (1 / 3)  # cell holds three electrons
    return -0.9 / r0 + 4.5 * core**2 / r0**3


cell = (9 / (4 * PI * d0)) ** (1 / 3)
ion_part = quad(lambda r: -3 / r * 3 * r**2 / cell**3, core, cell)[0]
smooth_part = quad(lambda r: -3 * (1.5 / cell - r**2 / (2 * cell**3))
                   * 3 * r**2 / cell**3, 0, cell)[0]
assert abs(ion_part - smooth_part - ion_mean(d0)) < 1e-9
ion0, ion1 = ion_mean(d0), ion_mean(d1)
w_ion0 = HARTREE * solve_slab(d0, ion_step=ion0)[0]
w_ion1 = HARTREE * solve_slab(d1, ion_step=ion1)[0]
dw_ion = w_ion1 - w_ion0
assert abs(dw_ion) < 0.5 * abs(shift)

# Thermal shift of the chemical potential at fixed density
temperature = 300.0
kt = const.k * temperature / const.e
x = np.linspace(-40, 40, 8001)
kernel = 1 / (4 * np.cosh(x / 2) ** 2)
kernel /= kernel.sum()
thermal = brentq(lambda s: np.sum(
    kernel * ((1 + (s + kt * x) / ef0) ** 1.5 - 1)), -0.01, 0.01, xtol=1e-13)
assert abs(thermal / (-PI**2 * kt**2 / (12 * ef0)) - 1) < 0.01
current_factor = np.exp(-shift / kt)

print(f"Al lattice constant (rough input): {a_al:.3f} nm")
print(f"volume growth (input): {100 * growth:.1f} percent")
print(f"InP lattice constant (rough input): {a_inp:.3f} nm")
print(f"elastic ratio C12/C11 of Al (rough input): {elastic_ratio:.2f}")
print(f"in-plane strain of Al on InP: {100 * in_plane:.2f} percent")
print(f"normal strain of Al on InP: {100 * normal:.2f} percent")
print(f"volume growth of Al on InP: {100 * fit_growth:.2f} percent")
print(f"electron density before: {n0:.2f} nm^-3")
print(f"electron density after: {n1:.2f} nm^-3")
print(f"kinetic Fermi energy before: {ef0:.3f} eV")
print(f"kinetic Fermi energy after: {ef1:.3f} eV")
print(f"kinetic shift, exact ratio: {shift:.4f} eV")
print(f"kinetic shift, linear estimate: {linear:.4f} eV")
print(f"kinetic shift from counted box states: {box1 - box0:.4f} eV")
print(f"electrons in counted box: {2 * orbitals}")
print(f"thermal energy kT at {temperature:.0f} K: {kt:.5f} eV")
print(f"current factor if shift were all barrier: {current_factor:.0f}")
print(f"density parameter r_s before: {r_s0:.3f} bohr")
print(f"jellium work function before: {w0:.3f} eV")
print(f"jellium work function after: {w1:.3f} eV")
print(f"change of work function: {dw:.4f} eV")
print(f"  part from kinetic shift: {-shift:.4f} eV")
print(f"  part from exchange-correlation: {-d_xc:.4f} eV")
print(f"  part from surface dipole step: {d_dipole:.4f} eV")
print(f"  sum of the three parts: {d_dipole - shift - d_xc:.4f} eV")
print(f"change of work function, thinner slab: {dw_thin:.4f} eV")
print(f"interior-to-edge rise, slab: {edge0 - inner0:.3f} eV")
print(f"interior-to-edge rise, bulk theorem: {edge_rule:.3f} eV")
print(f"ion core radius (rough input): {core * BOHR_NM:.3f} nm")
print(f"mean ion correction before: {HARTREE * ion0:.3f} eV")
print(f"shift of mean ion correction: {HARTREE * (ion1 - ion0):.4f} eV")
print(f"work function with ion correction: {w_ion0:.3f} eV")
print(f"its change with ion correction: {dw_ion:.4f} eV")
print(f"thermal shift of chemical potential: {1e3 * thermal:.4f} meV")
print("tests ok")
```

Running it gives:

```
Al lattice constant (rough input): 0.405 nm
volume growth (input): 2.0 percent
InP lattice constant (rough input): 0.587 nm
elastic ratio C12/C11 of Al (rough input): 0.57
in-plane strain of Al on InP: 2.49 percent
normal strain of Al on InP: -2.83 percent
volume growth of Al on InP: 2.06 percent
electron density before: 180.64 nm^-3
electron density after: 177.10 nm^-3
kinetic Fermi energy before: 11.652 eV
kinetic Fermi energy after: 11.500 eV
kinetic shift, exact ratio: -0.1528 eV
kinetic shift, linear estimate: -0.1554 eV
kinetic shift from counted box states: -0.1529 eV
electrons in counted box: 768000
thermal energy kT at 300 K: 0.02585 eV
current factor if shift were all barrier: 369
density parameter r_s before: 2.074 bohr
jellium work function before: 3.848 eV
jellium work function after: 3.843 eV
change of work function: -0.0042 eV
  part from kinetic shift: 0.1528 eV
  part from exchange-correlation: -0.0541 eV
  part from surface dipole step: -0.1029 eV
  sum of the three parts: -0.0041 eV
change of work function, thinner slab: -0.0046 eV
interior-to-edge rise, slab: 2.567 eV
interior-to-edge rise, bulk theorem: 2.572 eV
ion core radius (rough input): 0.059 nm
mean ion correction before: -2.499 eV
shift of mean ion correction: -0.0577 eV
work function with ion correction: 4.309 eV
its change with ion correction: 0.0211 eV
thermal shift of chemical potential: -0.0472 meV
tests ok
```
